# Ballistic emission through gold into Si(111) and Si(001): verification in Python

```python
"""Ballistic emission from a tip through gold into Si(001) and Si(111).

Result under test: near threshold one silicon valley collects a current
    I_v ~ w_zz * P(K) / v_Au(K) * (excess energy)^(5/2),
w_zz = normal component of the inverse mass tensor, K = parallel wavevector
of the valley, P = vacuum filter, v_Au = normal velocity in gold.
Free-electron gold makes I(111)/I(001) < 1. Gold(111) with a band gap
around K = 0 closes the central valleys of Si(001) and removes that deficit,
provided K itself is conserved at the interface. Interface umklapp, which is
left out here and need not be weak, links these valleys to open gold states.
Energies in eV from the gold Fermi level, lengths in angstrom,
velocities are dE/dk in eV*angstrom, masses in electron masses.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

HB2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20      # hbar^2/2m, eV A^2

# Rough typical inputs
A_AU, A_SI = 4.08, 5.43          # lattice constants
M_L, M_T, VALLEY = 0.92, 0.19, 0.85
BARRIER = 0.80                   # Schottky barrier, same on both faces
VACUUM_HEIGHT, GAP = 4.5, 8.0    # mean tunnel barrier above electron, width
HOP = 1.1                        # gold nearest-neighbour hopping
FILM, MFP, TEMP = 100.0, 150.0, 300.0
DONORS_CM3, BENDING, EPS_SI = 1e15, 0.5, 11.7

K_VAC = np.sqrt(VACUUM_HEIGHT / HB2)
A_S, LAYER = A_AU / np.sqrt(2), A_AU / np.sqrt(3)
EF_FREE = HB2 * (3 * np.pi**2 * 4 / A_AU**3)**(2 / 3)
AZIMUTHS = np.deg2rad(np.arange(0, 120, 15))       # gold grain rotations

# Twelve fcc neighbours in a frame with z along [111], x along a bond
cubic = np.array([[i, j, 0] for i in (1, -1) for j in (1, -1)])
cubic = np.vstack([np.roll(cubic, s, axis=1) for s in range(3)]) * A_AU / 2
axes = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
axes /= np.linalg.norm(axes, axis=1)[:, None]
BONDS = cubic @ axes.T
UP = BONDS[BONDS[:, 2] > 0.1]

# Fermi level of the half-filled band, in units of the hopping
f = 2 * np.pi * (np.arange(60) + 0.5) / 60
f1, f2, f3 = np.meshgrid(f, f, f, indexing="ij")
FERMI_RATIO = np.median(-2 * (np.cos(f1) + np.cos(f2) + np.cos(f3)
                              + np.cos(f1 - f2) + np.cos(f2 - f3)
                              + np.cos(f3 - f1)))


def tip(k2, gap=GAP):
    """Vacuum transmission relative to K = 0."""
    return np.exp(-2 * gap * (np.sqrt(K_VAC**2 + k2) - K_VAC))


def free_gold(energy, kx, ky):
    """Group velocity of free-electron gold; zero normal part if closed."""
    kz2 = (EF_FREE + energy) / HB2 - kx**2 - ky**2
    return 2*HB2*kx, 2*HB2*ky, 2*HB2*np.sqrt(np.maximum(kz2, 0))


def band_gold(energy, kx, ky, hop=HOP):
    """Group velocity of the outgoing state of the gold(111) band."""
    kx, ky = np.asarray(kx, float), np.asarray(ky, float)
    g = sum(np.exp(1j * (kx * b[0] + ky * b[1])) for b in UP)
    size = np.abs(g) + 1e-12
    cosine = -(FERMI_RATIO + energy / hop + size**2 - 3) / (2 * size)
    kz = (np.arccos(np.clip(cosine, -1, 1)) - np.angle(g)) / LAYER
    v = [0.0, 0.0, 0.0]
    for b in BONDS:
        s = hop * np.sin(kx * b[0] + ky * b[1] + kz * b[2])
        v = [v[i] + b[i] * s for i in range(3)]
    return v[0], v[1], np.where(np.abs(cosine) < 1, v[2], 0.0)


def valleys(normal):
    """List of (K, mass tensor, w_zz, number of valleys sharing K)."""
    n = np.array(normal, float) / np.linalg.norm(normal)
    e1 = np.cross(n, [0.3, 0.5, -0.8])
    e1 /= np.linalg.norm(e1)
    frame = np.array([e1, np.cross(n, e1), n])
    found = []
    for d in np.vstack([np.eye(3), -np.eye(3)]):
        u = frame @ d
        mass = M_T * np.eye(3) + (M_L - M_T) * np.outer(u, u)
        found.append((VALLEY * 2 * np.pi / A_SI * u[:2], mass,
                      np.linalg.inv(mass)[2, 2]))
    return [(K, m, w, sum(np.allclose(K, o[0], atol=1e-9) for o in found))
            for K, m, w in found]


def rotate(kx, ky, a):
    return np.cos(a)*kx - np.sin(a)*ky, np.sin(a)*kx + np.cos(a)*ky


def threshold(normal, gold, weight=tip, film=0.0):
    """Sum over valleys of w_zz * P / v_Au, with optional path loss."""
    total = 0.0
    for K, _, w, _ in valleys(normal):
        vx, vy, vz = gold(BARRIER, *rotate(K[0], K[1], AZIMUTHS))
        safe = np.where(vz > 1e-9, vz, 1.0)
        path = np.sqrt(vx**2 + vy**2 + vz**2) / safe
        term = np.where(vz > 1e-9, np.exp(-film / MFP * path) / safe, 0.0)
        total += w * weight(K @ K) * term.mean()
    return total


def ratio(gold, **options):
    return (threshold((1, 1, 1), gold, **options)
            / threshold((0, 0, 1), gold, **options))


def current(normal, gold, excess):
    """Integral over energy and K with full velocity-matched transmission."""
    x, wx = np.polynomial.legendre.leggauss(10)
    x, wx = (x + 1) / 2, wx / 2
    ang = 2 * np.pi * np.arange(20) / 20
    y, s, p = np.meshgrid(x, x, ang, indexing="ij")
    weight = (wx[:, None, None] * wx[None, :, None] * 2 * np.pi / 20
              * 2 * excess * y * s)
    ex = excess * y**2
    r = np.sqrt(1 - s**2) * np.sqrt(ex / HB2)
    total = 0.0
    for K, mass, w, shared in valleys(normal):
        L = np.linalg.cholesky(mass[:2, :2])
        kx = K[0] + L[0, 0] * r * np.cos(p)
        ky = K[1] + L[1, 0] * r * np.cos(p) + L[1, 1] * r * np.sin(p)
        v_si = 2 * np.sqrt(HB2 * w * ex) * s
        area = np.linalg.det(L) * ex / HB2
        for a in AZIMUTHS:
            v_au = gold(BARRIER + ex, *rotate(kx, ky, a))[2]
            trans = 4 * v_au * v_si / (v_au + shared * v_si)**2
            total += np.sum(weight * area * tip(kx**2 + ky**2) * trans)
    return total / len(AZIMUTHS)


v001, v111 = valleys((0, 0, 1)), valleys((1, 1, 1))
K1 = np.linalg.norm(v111[0][0])
K2 = np.linalg.norm(v001[0][0])
w_side, w_centre, w_111 = v001[0][2], v001[2][2], v111[0][2]

# Test: total normal weight of the six valleys is the same on any face
sums = [sum(v[2] for v in valleys(n))
        for n in ((0, 0, 1), (1, 1, 1), (1, 2, 5))]
assert np.allclose(sums, 2 / M_L + 4 / M_T, rtol=1e-10)

# Test: one tilted valley, brute-force sum of v_z^2 against the closed form
_, mass, w, _ = v111[0]
eps, n = 0.1, 110
half = np.sqrt(np.diag(mass) * eps / HB2)
u = (np.arange(n) + 0.5) / n * 2 - 1
q = np.meshgrid(*(h * u for h in half), indexing="ij")
inv = np.linalg.inv(mass)
wq = [sum(inv[i, j] * q[j] for j in range(3)) for i in range(3)]
inside = (HB2 * sum(q[i] * wq[i] for i in range(3)) < eps) & (wq[2] > 0)
brute = np.sum((2 * HB2 * wq[2][inside])**2) * np.prod(2 * half / n)
PREF = 8 * np.pi / 15 * np.sqrt(M_L * M_T**2 / HB2)
closed = PREF * w * eps**2.5
assert abs(brute / closed - 1) < 0.01              # grid error of the edge

# Test: full integral approaches the threshold law very near onset
tiny = 1e-4
for gold in (free_gold, band_gold):
    for face in ((0, 0, 1), (1, 1, 1)):
        law = 4 * PREF * tiny**2.5 * threshold(face, gold)
        assert abs(current(face, gold, tiny) / law - 1) < 0.04


# Test: vacuum filter against exact matching at a square barrier
def barrier_exact(K):
    k = np.sqrt((EF_FREE + BARRIER) / HB2 - K**2)
    kap = np.sqrt(K_VAC**2 + K**2)
    e = np.exp(-kap * GAP)
    A = np.array([[-1, 1, e, 0], [1j*k, -kap, kap*e, 0],
                  [0, e, 1, -1], [0, -kap*e, kap, -1j*k]], complex)
    return abs(np.linalg.solve(A, np.array([1, 1j*k, 0, 0]))[3])**2


exact1 = barrier_exact(K1) / barrier_exact(0)
exact2 = barrier_exact(K2) / barrier_exact(0)
assert abs(exact1 / tip(K1**2) - 1) < 0.15         # slow prefactor omitted
assert abs(exact2 / tip(K2**2) - 1) < 0.35


# Gold gap radius from the layer formula, tested on the 12-neighbour sum
def gap_radius(energy):
    def edge(k):
        g2 = 3 + 2 * (np.cos(k * A_S) + 2 * np.cos(k * A_S / 2))
        return np.sqrt(g2) - 1 - np.sqrt(4 - FERMI_RATIO - energy / HOP)
    return brentq(edge, 1e-6, 1.0)


def explicit(kx, ky, kz):
    return -HOP * sum(np.cos(kx*b[0] + ky*b[1] + kz*b[2]) for b in BONDS)


neck, radius = gap_radius(0.0), gap_radius(BARRIER)
target = FERMI_RATIO * HOP + BARRIER
kz_scan = np.linspace(0, 2 * np.pi / LAYER, 4001)
assert explicit(0.99 * radius, 0, kz_scan).max() < target
assert explicit(1.01 * radius, 0, kz_scan).max() > target

# Test: normal velocity from a root and a finite difference
kx0, ky0 = K1 * np.cos(0.3), K1 * np.sin(0.3)
low = kz_scan[np.argmin(explicit(kx0, ky0, kz_scan))]
root = brentq(lambda z: explicit(kx0, ky0, z) - target,
              low, low + np.pi / LAYER)
slope = (explicit(kx0, ky0, root + 1e-4)
         - explicit(kx0, ky0, root - 1e-4)) / 2e-4
assert abs(slope / band_gold(BARRIER, kx0, ky0)[2] - 1) < 1e-4

# Test: decay in the gap against transmission of a finite layer stack
decay = np.arccosh((target / HOP + 6) / 6) / LAYER


def stack(layers):
    H = np.diag(np.full(layers, -6 * HOP + 0j))
    H += np.diag(np.full(layers - 1, -3 * HOP), 1)
    H += np.diag(np.full(layers - 1, -3 * HOP), -1)
    H[0, 0] -= 3j * HOP                            # conducting leads
    H[-1, -1] -= 3j * HOP
    G = np.linalg.inv(target * np.eye(layers) - H)
    return (6 * HOP)**2 * abs(G[0, -1])**2


decay_stack = np.log(stack(10) / stack(20)) / (20 * LAYER)
assert abs(decay_stack / decay - 1) < 1e-3

# Angular distribution of the flux entering gold at the barrier energy
grid = np.arange(-1.5, 1.5001, 0.01)
gx, gy = np.meshgrid(grid, grid, indexing="ij")
half_G = 2 * np.pi / (np.sqrt(3) * A_S)
hexagon = np.ones_like(gx, bool)
for a in np.deg2rad([30, 90, 150]):
    hexagon &= np.abs(gx * np.cos(a) + gy * np.sin(a)) < half_G
flux = {}
for name, gold, zone in (("free", free_gold, np.ones_like(hexagon)),
                         ("band", band_gold, hexagon)):
    vx, vy, vz = gold(BARRIER, gx, gy)
    is_open = (vz > 1e-9) & zone
    P = tip(gx**2 + gy**2) * is_open
    theta = np.degrees(np.arctan2(np.hypot(vx, vy), vz))
    flux[name] = dict(norm=P.sum() * 1e-4, area=is_open.sum() * 1e-4,
                      near=P[theta < 20].sum() / P.sum(),
                      angle=(P * theta).sum() / P.sum(),
                      k=(P * np.hypot(gx, gy)).sum() / P.sum())
assert flux["free"]["near"] > 0.5 and flux["band"]["near"] < 0.1
gain = flux["free"]["norm"] / flux["band"]["norm"]


def mixed(name, gold, s):
    """Current ratio when a flux fraction s is uniform in K."""
    F = flux[name]
    return ratio(gold, weight=lambda k2: (1 - s) * tip(k2) / F["norm"]
                 + s / F["area"])


R_free, R_band = ratio(free_gold), ratio(band_gold)
gaps = (5.0, 8.0, 12.0)
by_gap = [[ratio(g, weight=lambda k2, d=d: tip(k2, d)) for d in gaps]
          for g in (free_gold, band_gold)]
assert max(by_gap[0]) < 1 < min(by_gap[1])
finite = {e: [current((1, 1, 1), g, e) / current((0, 0, 1), g, e)
              for g in (free_gold, band_gold)] for e in (0.05, 0.1, 0.2)}
assert all(a < 1 < b for a, b in finite.values())
mix = {s: (mixed("free", free_gold, s), mixed("band", band_gold, s))
       for s in (0.1, 0.5, 1.0)}
assert R_free < mix[0.5][0] < mix[1.0][0]
assert R_band > mix[0.5][1] > mix[1.0][1]
hops = [ratio(lambda E, x, y, h=h: band_gold(E, x, y, h)) for h in (0.9, 1.3)]
assert min(hops) > 1
loss = [ratio(g, film=FILM) for g in (free_gold, band_gold)]

# Sizes of neglected effects
central_radius = np.sqrt(M_T * 0.2 / HB2)
assert central_radius < radius < K1 < K2
leak = np.exp(-2 * decay * FILM)
equal_film = np.log(2*w_centre / (4*w_side*tip(K2**2))) / (2 * decay)
kT = sc.k * TEMP / sc.e
thermal = quad(lambda x: x**1.5 / (1 + np.exp((x - 0.1) / kT)), 0, 1.0,
               points=[0.1])[0] / (0.1**2.5 / 2.5)
eps_abs = EPS_SI * sc.epsilon_0
field = np.sqrt(2 * sc.e * DONORS_CM3 * 1e6 * BENDING / eps_abs)
lowering = np.sqrt(sc.e * field / (4 * np.pi * eps_abs))

print(f"Lattice constants Au, Si: {A_AU}, {A_SI} A")
print(f"Si masses long., transv.: {M_L}, {M_T} m_e")
print(f"Valley position: {VALLEY} of Gamma-X")
print(f"Barrier: {BARRIER:.2f} eV; vacuum barrier: {VACUUM_HEIGHT} eV")
print(f"Vacuum gap: {GAP} A; decay constant at K=0: {K_VAC:.3f} 1/A")
print(f"Free-electron gold Fermi energy: {EF_FREE:.2f} eV")
print(f"Valley K on Si(111): {K1:.3f} 1/A")
print(f"Side-valley K on Si(001): {K2:.3f} 1/A")
free_angle = np.degrees(np.arcsin(K1 / np.sqrt((EF_FREE+BARRIER)/HB2)))
print(f"Free-electron angle for Si(111) valley: {free_angle:.1f} deg")
print(f"w_zz centre, side, (111): {w_centre:.3f}, {w_side:.3f}, "
      f"{w_111:.3f} 1/m_e")
print(f"Sum of w_zz on (001), (111): {sums[0]:.3f}, {sums[1]:.3f} 1/m_e")
print(f"Vacuum filter P at (111), side K: {tip(K1**2):.5f}, "
      f"{tip(K2**2):.5f}")
print(f"Exact square-barrier ratios there: {exact1:.5f}, {exact2:.5f}")
print(f"Valley integral, brute / closed form: {brute/closed:.4f}")
print(f"Gold hopping: {HOP} eV; Fermi level / hopping: {FERMI_RATIO:.3f}")
print(f"L point below Fermi level: {FERMI_RATIO*HOP:.2f} eV")
print(f"Gold gap radius at Fermi level: {neck:.3f} 1/A")
print(f"Gold gap radius at barrier energy: {radius:.3f} 1/A")
print(f"Central Si valley radius at 0.2 eV excess: {central_radius:.3f} 1/A")
print(f"Gap decay constant, formula: {decay:.4f} 1/A")
print(f"Gap decay constant, layer stack: {decay_stack:.4f} 1/A")
for name in ("free", "band"):
    F = flux[name]
    print(f"{name} gold: flux within 20 deg of normal: {F['near']:.4f}")
    print(f"{name} gold: mean angle {F['angle']:.1f} deg, "
          f"mean K {F['k']:.3f} 1/A")
print(f"Gain of oblique flux share, band / free: {gain:.2f}")
print(f"Threshold ratio I(111)/I(001), free gold: {R_free:.3f}")
print(f"Threshold ratio I(111)/I(001), band gold: {R_band:.2f}")
for e, (a, b) in finite.items():
    print(f"Ratio at {e:.2f} eV excess, free, band: {a:.3f}, {b:.2f}")
for d, a, b in zip(gaps, *by_gap):
    print(f"Ratio for vacuum gap {d:.0f} A, free, band: {a:.3f}, {b:.2f}")
for s, (a, b) in mix.items():
    print(f"Ratio, randomized fraction {s:.1f}, free, band: {a:.3f}, {b:.2f}")
print(f"Band ratio for hopping 0.9, 1.3 eV: {hops[0]:.2f}, {hops[1]:.2f}")
print(f"Film: {FILM:.0f} A; mean free path: {MFP:.0f} A")
print(f"Ratio with path loss, free, band: {loss[0]:.3f}, {loss[1]:.2f}")
print(f"Leakage factor through gold gap: {leak:.1e}")
print(f"Film where leakage rivals side valleys: {equal_film:.1f} A")
print(f"Temperature: {TEMP:.0f} K; thermal energy: {kT:.4f} eV")
print(f"Thermal factor on current at 0.1 eV excess: {thermal:.2f}")
print(f"Donors: {DONORS_CM3:.0e} cm^-3; band bending: {BENDING} eV")
print(f"Image-force lowering: {lowering:.4f} eV")
print("all assertions hold")
```

Output:

```
Lattice constants Au, Si: 4.08, 5.43 A
Si masses long., transv.: 0.92, 0.19 m_e
Valley position: 0.85 of Gamma-X
Barrier: 0.80 eV; vacuum barrier: 4.5 eV
Vacuum gap: 8.0 A; decay constant at K=0: 1.087 1/A
Free-electron gold Fermi energy: 5.52 eV
Valley K on Si(111): 0.803 1/A
Side-valley K on Si(001): 0.984 1/A
Free-electron angle for Si(111) valley: 38.6 deg
w_zz centre, side, (111): 1.087, 5.263, 3.871 1/m_e
Sum of w_zz on (001), (111): 23.227, 23.227 1/m_e
Vacuum filter P at (111), side K: 0.01452, 0.00233
Exact square-barrier ratios there: 0.01372, 0.00176
Valley integral, brute / closed form: 1.0001
Gold hopping: 1.1 eV; Fermi level / hopping: 0.914
L point below Fermi level: 1.01 eV
Gold gap radius at Fermi level: 0.345 1/A
Gold gap radius at barrier energy: 0.482 1/A
Central Si valley radius at 0.2 eV excess: 0.100 1/A
Gap decay constant, formula: 0.3072 1/A
Gap decay constant, layer stack: 0.3072 1/A
free gold: flux within 20 deg of normal: 0.7288
free gold: mean angle 15.7 deg, mean K 0.343 1/A
band gold: flux within 20 deg of normal: 0.0028
band gold: mean angle 52.6 deg, mean K 0.618 1/A
Gain of oblique flux share, band / free: 4.71
Threshold ratio I(111)/I(001), free gold: 0.192
Threshold ratio I(111)/I(001), band gold: 5.93
Ratio at 0.05 eV excess, free, band: 0.194, 6.30
Ratio at 0.10 eV excess, free, band: 0.200, 6.31
Ratio at 0.20 eV excess, free, band: 0.217, 6.20
Ratio for vacuum gap 5 A, free, band: 0.725, 2.98
Ratio for vacuum gap 8 A, free, band: 0.192, 5.93
Ratio for vacuum gap 12 A, free, band: 0.024, 14.82
Ratio, randomized fraction 0.1, free, band: 0.278, 3.40
Ratio, randomized fraction 0.5, free, band: 0.571, 1.43
Ratio, randomized fraction 1.0, free, band: 0.854, 0.95
Band ratio for hopping 0.9, 1.3 eV: 6.07, 5.84
Film: 100 A; mean free path: 150 A
Ratio with path loss, free, band: 0.161, 6.29
Leakage factor through gold gap: 2.1e-27
Film where leakage rivals side valleys: 6.2 A
Temperature: 300 K; thermal energy: 0.0259 eV
Thermal factor on current at 0.1 eV excess: 1.40
Donors: 1e+15 cm^-3; band bending: 0.5 eV
Image-force lowering: 0.0124 eV
all assertions hold
```
